# Branching ratio of two disilane decomposition channels at 900 K

## Problem

Disilane gas is heated to a constant temperature of 900 K. Each molecule can decompose by one of two unimolecular channels, for which one may think of

\[
\mathrm{Si_2H_6\to SiH_4+SiH_2},\qquad
\mathrm{Si_2H_6\to H_3SiSiH+H_2}.
\]

The channels have thermal rate constants of Arrhenius form with the same prefactor \(A\),

\[
k_i=A\,e^{-E_i/k_BT},\qquad i=1,2,
\]

and barriers that differ by \(\Delta E=E_2-E_1=0.2\) eV per molecule. Label 1 denotes the channel with the lower barrier; nothing below depends on which of the two reactions this is.

Initially there are \(N_0\) disilane molecules and no products. Let \(P_i(t)\) be the number of molecules that have decomposed through channel \(i\) by time \(t\). Products are counted as they form, and for the moment they do not react back.

(a) Find the branching ratio \(R=P_1/P_2\), first by a scaling estimate and then exactly.

(b) How sensitive is it to the temperature and to the barrier difference?

(c) How does it change when collisions are too rare to keep the reactant thermal, and when the products can return to disilane?

## First estimate by scaling

Both channels draw on the same reactant, so their yields should stand in the ratio of their rate constants. The prefactors are equal, which leaves the barriers. In an Arrhenius rate, raising the barrier by \(k_BT\) divides the rate by \(e\). The question is therefore how many units of \(k_BT\) fit into the barrier difference.

At 900 K the thermal energy is roughly 0.08 eV. The difference of 0.2 eV then amounts to \(0.2/0.08=2.5\) units, and

\[
R_{\rm est}=e^{2.5}=e^2\,e^{1/2}\approx 7.39\times1.65\approx12.2 .
\]

The lower channel should win by about one order of magnitude. Two points remain open: whether the yields really keep the ratio of the rate constants while the reactant is used up, and how much the rounding of \(k_BT\) matters, since it enters through an exponential.

## Exact solution

**Yields.** Let \(N(t)\) be the number of disilane molecules left. Each channel removes molecules at a rate proportional to \(N\):

\[
\frac{dN}{dt}=-(k_1+k_2)N,\qquad \frac{dP_i}{dt}=k_iN .
\]

Write \(k=k_1+k_2\). The first equation, with \(N(0)=N_0\), gives

\[
N(t)=N_0e^{-kt}.
\]

Inserting this into the second equation and integrating from 0 to \(t\), with \(P_i(0)=0\),

\[
P_i(t)=k_iN_0\int_0^t e^{-kt'}dt'
=N_0\,\frac{k_i}{k}\left(1-e^{-kt}\right).
\]

The sum \(N+P_1+P_2\) equals \(N_0\), as it must. The bracket and the factor \(N_0/k\) are common to both channels, so for every \(t>0\)

\[
\frac{P_1(t)}{P_2(t)}=\frac{k_1}{k_2}.
\]

Consumption of the reactant slows both channels by the same factor and leaves their ratio unchanged.

**Barriers.** With the Arrhenius forms,

\[
R=\frac{A\,e^{-E_1/k_BT}}{A\,e^{-E_2/k_BT}}
=e^{(E_2-E_1)/k_BT}=e^{\Delta E/k_BT}.
\]

The prefactor and the absolute height of the barriers have cancelled. Had the prefactors been different, a factor \(A_1/A_2\) would have remained. The sign is right: \(\Delta E>0\) gives \(R>1\), in favour of the lower barrier. For \(k_BT\gg\Delta E\) the ratio tends to 1, and for \(k_BT\ll\Delta E\) channel 2 is frozen out.

**Numbers.** With \(k_B=8.6173\times10^{-5}\) eV/K,

\[
k_BT=8.6173\times10^{-5}\times900\ \text{eV}=0.07756\ \text{eV},
\qquad
\frac{\Delta E}{k_BT}=\frac{0.2}{0.07756}=2.579,
\]

\[
R=e^{2.579}=13.2 .
\]

The branching ratio is about 13. The share of all decompositions that goes through channel 1 follows by dividing numerator and denominator by \(k_2\):

\[
\frac{k_1}{k_1+k_2}=\frac{R}{1+R}=0.9295,\qquad
\frac{k_2}{k_1+k_2}=\frac{1}{1+R}=0.0705 .
\]

About 7 % of the molecules still take the higher barrier.

**An example with absolute rates.** The ratio does not say how fast the gas decomposes; for that, \(A\) and the barriers themselves are needed. Take the round model values \(A=10^{15}\ \text{s}^{-1}\), \(E_1=2.2\) eV and \(E_2=2.4\) eV, which are not measured data for disilane. Then

\[
k_1=10^{15}\,e^{-2.2/0.077556}\ \text{s}^{-1}=479\ \text{s}^{-1},\qquad
k_2=10^{15}\,e^{-2.4/0.077556}\ \text{s}^{-1}=36.4\ \text{s}^{-1}.
\]

The sum is \(516\ \text{s}^{-1}\), and the lifetime is \(1/k=1.94\) ms. After 2 ms a fraction \(e^{-kt}=0.357\) of the disilane is left, 0.598 has gone through channel 1 and 0.045 through channel 2. The ratio of the unrounded product fractions is again 13.2. As long as the Arrhenius forms hold, raising both barriers by the same amount lengthens the lifetime and leaves this ratio alone.

## Comparison of the two

The estimate of 12.2 lies about 8 % below the exact value of 13.2. The scaling argument itself was sound: the yields do keep the ratio of the rate constants. The whole discrepancy comes from rounding \(k_BT\) up from 0.0776 to 0.08 eV. With \(u=\Delta E/k_BT\), the two results are related by

\[
\frac{R_{\rm est}}{R}=e^{u_{\rm est}-u}=e^{2.5-2.579}=e^{-0.079}\approx0.92 .
\]

An error in the exponent multiplies the ratio by the exponential of that error; if the error is small, it is also the relative error of the ratio. This also governs the answer to part (b).

**Temperature.** From \(\ln R=\Delta E/k_BT\) at fixed \(\Delta E\),

\[
\frac{d\ln R}{dT}=-\frac{\Delta E}{k_BT^2}=-\frac{u}{T}
=-\frac{2.579}{900\ \text{K}}=-0.00287\ \text{K}^{-1}.
\]

An increase of 10 K lowers the ratio by about 3 %. Over larger intervals the exponential itself must be used: \(R=18.2\) at 800 K and \(R=10.2\) at 1000 K. Heating makes the decomposition faster but less selective.

If the temperature varies during the reaction, \(k_1=R(T)\,k_2\) gives

\[
\frac{P_1}{P_2}=\frac{\int_0^t R(T(t'))\,k_2N\,dt'}{\int_0^t k_2N\,dt'} .
\]

This is an average of \(R\) with positive weight, so the product ratio lies between the values of \(R\) at the highest and the lowest temperature met.

**Barrier difference.** A change \(\delta\) in \(\Delta E\) multiplies \(R\) by \(e^{\delta/k_BT}\). For \(\delta=\pm0.05\) eV the exponent is \(\pm0.05/0.07756=\pm0.645\), a factor of 1.9 either way: \(R=6.9\) for a difference of 0.15 eV and \(R=25\) for 0.25 eV. The value 13 is thus a sharp consequence of the stated 0.2 eV. If that difference is uncertain by 0.05 eV, the ratio is known only to within a factor of about two.

## When collisions are too rare

The Arrhenius rate constants presuppose collisions frequent enough to keep the energetic molecules at their thermal population while reaction removes them. A simple model shows what happens otherwise.

**Microscopic rates.** Treat the molecule as \(s\) classical oscillators sharing an energy \(E\). Channel \(i\) is open when one particular oscillator holds at least \(E_i\). A single classical oscillator has a constant density of states, and the other \(s-1\) together have a density proportional to the power \(s-2\) of their energy. The probability of the required concentration of energy is therefore

\[
\frac{\int_{E_i}^{E}(E-\varepsilon)^{s-2}d\varepsilon}{\int_0^E(E-\varepsilon)^{s-2}d\varepsilon}
=\frac{(E-E_i)^{s-1}}{E^{s-1}} .
\]

The model takes the reaction rate at energy \(E\) to be \(A\) times this probability,

\[
k_i(E)=A\left(1-\frac{E_i}{E}\right)^{s-1}\quad(E>E_i),
\]

and zero below the threshold. The normalized thermal distribution of the total energy is

\[
P(E)=\frac{E^{s-1}e^{-E/k_BT}}{\Gamma(s)(k_BT)^s}.
\]

**Frequent collisions.** If the population stays thermal, the rate constant is the average of \(k_i(E)\) over \(P(E)\). The factor \(E^{s-1}\) cancels, and the substitution \(x=E-E_i\) gives

\[
\int_{E_i}^\infty k_i(E)P(E)\,dE
=\frac{A\,e^{-E_i/k_BT}}{\Gamma(s)(k_BT)^s}\int_0^\infty x^{s-1}e^{-x/k_BT}dx
=A\,e^{-E_i/k_BT},
\]

because the last integral equals \(\Gamma(s)(k_BT)^s\). The model reproduces the Arrhenius law with equal prefactors, whatever \(s\) is. Numerical quadrature of the left-hand side for \(s=10\) confirms both rate constants and the ratio 13.2.

**Finite collision frequency.** Let every molecule collide with frequency \(\omega\), and let each collision reset its energy to a random value drawn from \(P(E)\). At fixed temperature and gas composition, \(\omega\) is proportional to the pressure. If \(n(E)\) is the number of molecules per unit energy, the balance of gain and loss in a quasi-steady state is

\[
\omega N P(E)=\left[\omega+k_1(E)+k_2(E)\right]n(E),
\]

so that

\[
n(E)=N P(E)f(E),\qquad f(E)=\frac{\omega}{\omega+k_1(E)+k_2(E)} .
\]

The slow decay of \(n\) itself has been neglected against \(\omega n\). This is justified because the total reaction rate per molecule cannot exceed \(\omega\) times the fraction of thermal molecules above \(E_1\). That fraction is small here: \(E_1\) is about \(28\,k_BT\), while the mean energy is \(s\,k_BT=10\,k_BT\).

The factor \(f\) falls with energy, since both microscopic rates rise. To see its effect on the branching, set \(w=P\,k_1\) and

\[
q(E)=\frac{k_2(E)}{k_1(E)}=\left(\frac{E-E_2}{E-E_1}\right)^{s-1}
=\left(1-\frac{\Delta E}{E-E_1}\right)^{s-1}\quad(E>E_2),
\]

with \(q=0\) between \(E_1\) and \(E_2\). This function never decreases with energy. For any two energies \(E\) and \(E'\) above \(E_1\), the differences of \(f\) and of \(q\) therefore have opposite signs or vanish, and

\[
\iint w(E)w(E')\,[f(E)-f(E')]\,[q(E)-q(E')]\,dE\,dE'<0 .
\]

The inequality is strict because above \(E_2\) both functions vary strictly. Multiplying out gives four terms, equal in pairs:

\[
2\left[\int w\,dE\int wfq\,dE-\int wf\,dE\int wq\,dE\right]<0 .
\]

Division by \(2\int w\,dE\int wf\,dE\) yields

\[
\frac{1}{R_\omega}=\frac{\int wfq\,dE}{\int wf\,dE}<\frac{\int wq\,dE}{\int w\,dE}=\frac1R .
\]

In this model the branching ratio \(R_\omega\) at any finite collision frequency exceeds \(e^{\Delta E/k_BT}\). Channel 2 needs the more energetic molecules, and these are the ones that reaction depletes most.

The ratio also keeps rising as \(\omega\) falls. For \(\omega'<\omega\), the quotient of the two depletion factors is proportional to \((\omega+\kappa)/(\omega'+\kappa)\) with \(\kappa=k_1(E)+k_2(E)\). Its derivative with respect to \(\kappa\) is \((\omega'-\omega)/(\omega'+\kappa)^2<0\), so the quotient falls with energy, and the same argument applies with \(wf\) in place of \(w\).

For \(s=10\) and the barriers of the example, the results are:

| \(\omega\) (s⁻¹) | \(R_\omega\) |
|---|---|
| \(10^{16}\) | 13.2 |
| \(10^{10}\) | 22 |
| \(10^{8}\) | 79 |
| \(10^{6}\) | 323 |

The scale at which the departure becomes large can be found from the thermal integrand of channel 2, \(x^{s-1}e^{-x/k_BT}\). It peaks at \(x=(s-1)k_BT=9\times0.07756\ \text{eV}=0.70\) eV, that is, at \(E=3.10\) eV. There the rate through channel 1 is \(10^{15}(1-2.2/3.10)^9\ \text{s}^{-1}\), or about \(10^{10}\ \text{s}^{-1}\). A collision frequency of \(10^{10}\ \text{s}^{-1}\) is then no longer large compared with the reaction rate of the molecules that matter, and the ratio has already risen to 22. The rise begins earlier: the ratio lies 10 % above 13.2 near \(\omega=2.5\times10^{11}\ \text{s}^{-1}\).

In this model the rise has a ceiling. For \(\omega\to0\), \(f\) tends to \(\omega/(k_1+k_2)\), the factor \(\omega\) cancels in the ratio, and

\[
R_0=\frac{\int_{E_1}^\infty P\,\dfrac{k_1}{k_1+k_2}\,dE}{\int_{E_2}^\infty P\,\dfrac{k_2}{k_1+k_2}\,dE},
\]

which is finite. In this limit, which lies far below the frequencies of the table, practically every molecule lifted above \(E_1\) reacts before its next collision, and between \(E_1\) and \(E_2\) it can react through channel 1 alone.

The entries in the table depend on the chosen \(s\), \(A\) and barriers, and on the assumption that one collision restores the thermal distribution. The dependence on \(s\) is strong: with \(s=18\), the number of vibrational modes of disilane, the last three rows read 14, 21 and 50. They show the direction of the effect and that it can be large, not values for a reactor; if a collision transfers only a little energy, the effect can be much larger than in the table. At 900 K and atmospheric pressure a molecule typically has a collision frequency of a few times \(10^9\) to about \(10^{10}\ \text{s}^{-1}\), so the first row of the table stands for the limit of frequent collisions and not for an attainable gas pressure. The figure of 13 should be read as this high-pressure limit, above all when deposition at low pressure is considered.

## When products return

Suppose now that the products can recombine to disilane. Let silane and hydrogen be added in such excess that the return of the other two fragments, \(\mathrm{SiH_2}\) and \(\mathrm{H_3SiSiH}\), is of first order with rates \(b_i\). Other reactions of the fragments are left out, collisions are again frequent, and \(P_i\) now counts the molecules of the fragment from channel \(i\) that are present at time \(t\):

\[
\frac{dN}{dt}=-(k_1+k_2)N+b_1P_1+b_2P_2,\qquad
\frac{dP_i}{dt}=k_iN-b_iP_i .
\]

At early times \(N\approx N_0\) and the return terms are negligible, so \(P_i\approx k_iN_0t\) and the ratio is again \(k_1/k_2\). In the stationary state \(dP_i/dt=0\) gives \(P_i=(k_i/b_i)N\), hence

\[
\left.\frac{P_1}{P_2}\right|_{\rm stat}=\frac{k_1/b_1}{k_2/b_2}=R\,\frac{b_2}{b_1}.
\]

With the model values \(b_1=200\ \text{s}^{-1}\) and \(b_2=2\ \text{s}^{-1}\), the ratio is 13.2 after one microsecond, but its stationary value is \(13.2\times2/200=0.13\). The product of the higher barrier now dominates, because it returns a hundred times more slowly. These return rates are chosen for illustration only. Insertion of \(\mathrm{SiH_2}\) into silane is fast, so with a real excess of silane \(b_1\) would be orders of magnitude larger and the early, kinetic ratio would last a correspondingly shorter time, well below \(1/b_1\). Which product dominates in the end depends on the actual \(b_2/b_1\). The barrier difference fixes the ratio of the rates at which the two products form. It fixes the ratio found in the gas only as long as little of either product has had time to return, or if the return rates happen to be equal.

The numerical output below lists these values with further digits.

## Values computed for the example and the checks

```
Boltzmann constant: 8.617333e-05 eV/K
Temperature: 900 K
Thermal energy kB T: 0.077556 eV
Prefactor A: 1.0e+15 1/s
Barriers E1, E2: 2.2, 2.4 eV
Barrier difference: 0.2 eV
Exponent gap/(kB T): 2.5788 (no unit)
Branching ratio R: 13.181 (no unit)
R from microscopic quadrature: 13.181 (no unit)
Fraction through channel 1: 0.9295 (no unit)
Fraction through channel 2: 0.0705 (no unit)
Rate constant k1: 479.23 1/s
Rate constant k2: 36.36 1/s
Total rate constant: 515.59 1/s
Lifetime 1/(k1+k2): 1.940 ms
Reactant fraction left at 2 ms: 0.3566 (no unit)
Channel 1 product fraction at 2 ms: 0.5980 (no unit)
Channel 2 product fraction at 2 ms: 0.0454 (no unit)
Product ratio at 2 ms: 13.181 (no unit)
d ln R/dT, formula: -0.002865 1/K
d ln R/dT, finite difference: -0.002865 1/K
R at 800 K: 18.19 (no unit)
R at 1000 K: 10.18 (no unit)
R at 900 K, gap 0.15 eV: 6.92 (no unit)
R at 900 K, gap 0.25 eV: 25.12 (no unit)
Number of oscillators s: 10 (no unit)
R at collision frequency 1e+16 1/s: 13.18 (no unit)
R at collision frequency 1e+10 1/s: 22.02 (no unit)
R at collision frequency 1e+08 1/s: 78.89 (no unit)
R at collision frequency 1e+06 1/s: 322.94 (no unit)
Return rates b1, b2: 200, 2 1/s
Reversible case, ratio at 1 microsecond: 13.180 (no unit)
Reversible case, stationary ratio: 0.1318 (no unit)
```
